# Why deep sp impurity levels cluster, and when the vacancy pins them: verification in Python

```python
"""Deep impurity levels and the ideal vacancy in a tetrahedral sp3 crystal.

Result under test: an on-site potential V gives a gap level where G(E) = 1/V.
For large |V| the level approaches the vacancy level Ev, where G(Ev) = 0, as
    E = Ev - W/(V - V0),   W = 1/|G'(Ev)|,   V0 = -G''(Ev) W^2 / 2.
G is the host Green function on one orbital (s: A1 levels, p: T2 levels).
W is the squared coupling of that orbital to the vacancy state.
The slope dE/dV is the weight of the level on the impurity orbital.
All energies are in eV; zero is the valence-band top of the host.
"""
import numpy as np
from scipy.optimize import brentq

EPS_S, EPS_P = -3.0, 3.0
SS, SP, PP_SIGMA, PP_PI = -2.0, 2.5, 4.25, -1.0
ONSITE = np.diag([EPS_S, EPS_P, EPS_P, EPS_P])
DIRECTIONS = np.array([[1, 1, 1], [1, -1, -1],
                       [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)


def hopping(n):
    """Two-centre block; row: atom A, column: atom B, n: unit vector A to B."""
    block = np.zeros((4, 4))
    block[0, 0] = SS
    block[0, 1:] = SP * n
    block[1:, 0] = -SP * n
    block[1:, 1:] = PP_PI * np.eye(3) + (PP_SIGMA - PP_PI) * np.outer(n, n)
    return block


HOPS = [hopping(n) for n in DIRECTIONS]


def host_spectrum(size):
    """Band energies, orbital weights on atom A and band edges, size^3 mesh."""
    grid = np.arange(size) / size
    m = np.stack(np.meshgrid(grid, grid, grid, indexing="ij"), -1)
    m = m.reshape(-1, 3)
    phases = np.hstack([np.ones((len(m), 1)), np.exp(-2j * np.pi * m)])
    ab = np.einsum("kb,bij->kij", phases, np.array(HOPS))
    h = np.zeros((len(m), 8, 8), complex)
    h[:, :4, :4] = ONSITE
    h[:, 4:, 4:] = ONSITE
    h[:, :4, 4:] = ab
    h[:, 4:, :4] = np.conj(np.swapaxes(ab, 1, 2))
    e, u = np.linalg.eigh(h)
    w = np.abs(u[:, :4, :])**2 / len(m)
    return {"e": e.ravel(), "s": w[:, 0].ravel(),
            "p": w[:, 1:].mean(axis=1).ravel(),
            "top": e[:, 3].max(), "bottom": e[:, 4].min()}


def green(energy, host, orb, order=0):
    """Green function (order 0) or its first or second derivative."""
    factor = (1.0, -1.0, 2.0)[order]
    return factor * np.sum(host[orb] / (energy - host["e"])**(order + 1))


def vacancy_level(host, orb):
    return brentq(lambda x: green(x, host, orb),
                  host["top"] + 1e-9, host["bottom"] - 1e-9, xtol=1e-13)


def impurity_level(v, host, orb):
    ev = vacancy_level(host, orb)
    lo, hi = (ev, host["bottom"] - 1e-9) if v < 0 else (host["top"] + 1e-9, ev)
    return brentq(lambda x: green(x, host, orb) - 1 / v, lo, hi, xtol=1e-13)


def site_weight(energy, host, orb):
    return green(energy, host, orb)**2 / abs(green(energy, host, orb, 1))


def hyperbola_data(host, orb):
    ev = vacancy_level(host, orb)
    w = 1 / abs(green(ev, host, orb, 1))
    return ev, w, -green(ev, host, orb, 2) * w**2 / 2


def supercell(size):
    """Real-space periodic crystal; also the orbitals of atom 0's neighbours."""
    h = np.zeros((8 * size**3, 8 * size**3))

    def start(cell, atom):
        i, j, k = np.mod(cell, size)
        return 8 * ((i * size + j) * size + k) + 4 * atom

    offsets = np.array([[0, 0, 0], [-1, 0, 0], [0, -1, 0], [0, 0, -1]])
    for cell in np.ndindex(size, size, size):
        a, b = start(cell, 0), start(cell, 1)
        h[a:a + 4, a:a + 4] = ONSITE
        h[b:b + 4, b:b + 4] = ONSITE
        for off, hop in zip(offsets, HOPS):
            c = start(np.array(cell) + off, 1)
            h[a:a + 4, c:c + 4] += hop
            h[c:c + 4, a:a + 4] += hop.T
    near = np.concatenate([start(o, 1) + np.arange(4) for o in offsets])
    return h, near


# Real-space crystal against the Green function of the matching k mesh
SIZE = 4
small = host_spectrum(SIZE)
h0, near = supercell(SIZE)
probe = 1.5
g_site = np.linalg.inv(probe * np.eye(len(h0)) - h0)[:4, :4]
g_s, g_p = green(probe, small, "s"), green(probe, small, "p")
assert np.allclose(g_site, np.diag([g_s, g_p, g_p, g_p]), atol=1e-9)

# Impurity: level positions, degeneracies and weights on the impurity
for v_s, v_p in [(-15.0, -30.0), (-40.0, 60.0)]:
    h = h0.copy()
    h[:4, :4] += np.diag([v_s, v_p, v_p, v_p])
    e, u = np.linalg.eigh(h)
    for orb, v, row, count in [("s", v_s, 0, 1), ("p", v_p, 1, 3)]:
        level = impurity_level(v, small, orb)
        found = np.abs(e - level) < 1e-7
        assert found.sum() == count
        weight = np.sum(u[row, found]**2)
        assert abs(weight - site_weight(level, small, orb)) < 1e-7

# Vacancy: delete the atom, compare its levels and couplings
e_vac, u_vac = np.linalg.eigh(h0[4:, 4:])
coupling = h0[:4, 4:] @ u_vac
for orb, row, count in [("s", 0, 1), ("p", 1, 3)]:
    ev, w, _ = hyperbola_data(small, orb)
    found = np.abs(e_vac - ev) < 1e-7
    assert found.sum() == count
    assert abs(np.sum(coupling[row, found]**2) / w - 1) < 1e-6

# Energies of the four neighbours shifted: the vacancy level itself moves
shift = 0.2


def a1_vacancy(matrix):
    e, u = np.linalg.eigh(matrix[4:, 4:])
    c = (matrix[0, 4:] @ u)**2
    c[(e < 0.05) | (e > small["bottom"] - 0.05)] = 0
    best = np.argmax(c)
    return e[best], np.sum(u[near - 4, best]**2)


e_before, neighbour_weight = a1_vacancy(h0)
h = h0.copy()
h[near, near] += shift
e_after, _ = a1_vacancy(h)
assert abs((e_after - e_before) / (shift * neighbour_weight) - 1) < 0.1

# Large crystal: convergence, hyperbola and its bound
MESH = 24
host, coarse = host_spectrum(MESH), host_spectrum(16)
potentials = {"s": [-10., -12., -15., -20., -30., -50.],
              "p": [-20., -30., -50., 60.]}
names = {"s": "A1 (s)", "p": "T2 (p)"}
assert abs(host["top"]) < 1e-9

print(f"On-site energies s, p: {EPS_S:.2f}, {EPS_P:.2f} eV")
print(f"Hopping ss, sp, pp sigma, pp pi: {SS:.2f}, {SP:.2f}, "
      f"{PP_SIGMA:.2f}, {PP_PI:.2f} eV")
print(f"k mesh: {MESH} x {MESH} x {MESH}; test crystal: {2*SIZE**3} atoms")
print(f"Valence top {abs(host['top']):.3f} eV, "
      f"conduction bottom {host['bottom']:.3f} eV")

for orb in ("s", "p"):
    ev, w, v0 = hyperbola_data(host, orb)
    assert abs(ev - vacancy_level(coarse, orb)) < 1e-3
    print(f"{names[orb]}: vacancy level {ev:.3f} eV, W = {w:.2f} eV^2, "
          f"sqrt(W) = {np.sqrt(w):.2f} eV, V0 = {v0:.2f} eV")
    levels = {}
    for v in potentials[orb]:
        level = impurity_level(v, host, orb)
        levels[v] = level
        assert abs(level - impurity_level(v, coarse, orb)) < 1e-3
        estimate = ev - w / (v - v0)
        if v < v0:
            assert 0 < level - ev < estimate - ev
        print(f"  V = {v:6.1f} eV: level {level:.3f} eV, hyperbola "
              f"{estimate:.3f} eV, site weight "
              f"{site_weight(level, host, orb):.4f}")
    errors = [abs(impurity_level(v, host, orb) - ev + w / (v - v0))
              for v in (-200.0, -400.0)]
    ratio = errors[0] / errors[1]
    assert 7 < ratio < 9
    print(f"  hyperbola error, V = -200 over V = -400 eV: {ratio:.2f}")
    va, vb = (-10.0, -20.0) if orb == "s" else (-20.0, -50.0)
    spread = levels[va] - levels[vb]
    print(f"  V from {va:.0f} to {vb:.0f} eV: level moves {spread:.3f} eV, "
          f"mean slope {spread/(va - vb):.4f}")
    near_edge = host["bottom"] - 0.5
    print(f"  V for a level 0.5 eV below conduction bottom: "
          f"{1/green(near_edge, host, orb):.2f} eV")
    scan = np.linspace(ev, near_edge, 200)
    slopes = [site_weight(x, host, orb) for x in scan]
    print(f"  largest slope from vacancy level to that energy: "
          f"{max(slopes):.4f}")

print(f"A1 vacancy state in test crystal: weight on four neighbours "
      f"{neighbour_weight:.3f}")
print(f"Neighbour energies raised by {shift:.2f} eV: A1 vacancy level moves "
      f"{e_after - e_before:.4f} eV")
print(f"First-order estimate of that move: {shift*neighbour_weight:.4f} eV")
print("every check passed")
```

It prints:

```
On-site energies s, p: -3.00, 3.00 eV
Hopping ss, sp, pp sigma, pp pi: -2.00, 2.50, 4.25, -1.00 eV
k mesh: 24 x 24 x 24; test crystal: 128 atoms
Valence top 0.000 eV, conduction bottom 4.547 eV
A1 (s): vacancy level 1.689 eV, W = 31.08 eV^2, sqrt(W) = 5.57 eV, V0 = 3.88 eV
  V =  -10.0 eV: level 3.582 eV, hyperbola 3.928 eV, site weight 0.0988
  V =  -12.0 eV: level 3.400 eV, hyperbola 3.646 eV, site weight 0.0832
  V =  -15.0 eV: level 3.179 eV, hyperbola 3.335 eV, site weight 0.0651
  V =  -20.0 eV: level 2.908 eV, hyperbola 2.991 eV, site weight 0.0449
  V =  -30.0 eV: level 2.576 eV, hyperbola 2.607 eV, site weight 0.0245
  V =  -50.0 eV: level 2.258 eV, hyperbola 2.266 eV, site weight 0.0103
  hyperbola error, V = -200 over V = -400 eV: 7.75
  V from -10 to -20 eV: level moves 0.673 eV, mean slope 0.0673
  V for a level 0.5 eV below conduction bottom: -6.04 eV
  largest slope from vacancy level to that energy: 0.1370
T2 (p): vacancy level 1.741 eV, W = 25.06 eV^2, sqrt(W) = 5.01 eV, V0 = -1.59 eV
  V =  -20.0 eV: level 2.980 eV, hyperbola 3.102 eV, site weight 0.0561
  V =  -30.0 eV: level 2.586 eV, hyperbola 2.623 eV, site weight 0.0274
  V =  -50.0 eV: level 2.251 eV, hyperbola 2.258 eV, site weight 0.0102
  V =   60.0 eV: level 1.338 eV, hyperbola 1.334 eV, site weight 0.0064
  hyperbola error, V = -200 over V = -400 eV: 8.06
  V from -20 to -50 eV: level moves 0.729 eV, mean slope 0.0243
  V for a level 0.5 eV below conduction bottom: -8.83 eV
  largest slope from vacancy level to that energy: 0.1475
A1 vacancy state in test crystal: weight on four neighbours 0.795
Neighbour energies raised by 0.20 eV: A1 vacancy level moves 0.1586 eV
First-order estimate of that move: 0.1589 eV
every check passed
```
